**Two electrons in a parabolic dot: halved repulsion and singlet–triplet crossing**

For a planar parabolic dot, the first-order repulsion V_m in the lowest state of relative angular momentum m satisfies V₁ = V₀/2. Without Zeeman energy, the first-order singlet–triplet crossing occurs at ħ(Ω − ωc/2) = V₀/2, where ω₀ is the confinement frequency, ωc the cyclotron frequency and Ω² = ω₀² + ωc²/4. The program asserts the non-interacting energies by applying the two-electron Hamiltonian symbolically, and the halving by radial quadrature and by direct and exchange integrals. It also asserts that the cubic equation for the crossing agrees with a numerical search for equal energies, and that no other first-order level in the scanned set lies lower in the example. Diagonalization of the relative motion, compared with known closed solutions, measures the error of first order. For rough CdTe parameters and ħω₀ = 30 meV, the output gives a crossing at 24.9 T in first order and 43.3 T by diagonalization of the same planar model. Further lines size Zeeman energy, thickness (hard walls, with a Gaussian stand-in for the height profile), lattice screening, mass increase and temperature. The last gives an upper estimate of the decay length in the barrier: it uses the second electron's total energy, whereas decay through the layer faces is set by the lower vertical energy alone.

## Verification by program

```python
"""
Two electrons in a planar parabolic dot in a perpendicular magnetic field.
Result under test: the first-order repulsion V_m of the nodeless relative
state with angular momentum m obeys V_1 = V_0/2, and without Zeeman energy
the singlet (m=0) to triplet (m=-1) ground-state crossing is at
    hbar*(Omega - wc/2) = V_0/2,   Omega^2 = w0^2 + wc^2/4.
With t = (Omega-wc/2)/w0 and lam = V_0(B=0)/(hbar*w0) this reads
    8 t^3 = lam^2 (1+t^2),   wc/w0 = 1/t - t,   lam < 2.
Symbols: w0 confinement frequency, wc = e*B/mass cyclotron frequency,
l = sqrt(hbar/(mass*Omega)), q = r/l relative distance,
kappa = e^2/(4 pi eps l hbar Omega), coupling = kappa at B=0.
"""
import numpy as np
import sympy as sp
from math import pi, sqrt, gamma
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, jv, k0e

# ---------- two-electron Hamiltonian applied to the wave functions ----------
x1, y1, x2, y2 = sp.symbols("x1 y1 x2 y2", real=True)
Om, cyc = sp.symbols("Omega omega_c", positive=True)


def apply_hamiltonian(psi):
    """Non-interacting two-electron H, units hbar = mass = e = 1."""
    total = 0
    for x, y in ((x1, y1), (x2, y2)):
        for coord, vec in ((x, -cyc * y / 2), (y, cyc * x / 2)):
            once = -sp.I * sp.diff(psi, coord) + vec * psi
            total += (-sp.I * sp.diff(once, coord) + vec * once) / 2
        total += (Om**2 - cyc**2 / 4) * (x**2 + y**2) * psi / 2
    return total


gauss = sp.exp(-Om * (x1**2 + y1**2 + x2**2 + y2**2) / 2)
for m in (0, -1, 1, -2):
    sign = 1 if m >= 0 else -1
    prefactor = ((x1 - x2) + sign * sp.I * (y1 - y2))**abs(m)
    energy = Om + Om * (abs(m) + 1) + m * cyc / 2
    applied = sp.expand(apply_hamiltonian(prefactor * gauss) / gauss)
    assert sp.expand(applied - energy * prefactor) == 0

# ---------- radial quadrature and first-order repulsion ----------
nodes, weights = np.polynomial.legendre.leggauss(160)
q = 7.0 * (nodes + 1)
wq = 7.0 * weights * q          # includes the planar factor q dq


def repulsion(soft):
    """1/q, or its average over a Gaussian relative height of rms soft."""
    if soft == 0:
        return 1 / q
    return k0e(q**2 / (4 * soft**2)) / (soft * sqrt(2 * pi))


def mean_repulsion(m, soft=0.0, n=0):
    amp = q**abs(m) * np.exp(-q**2 / 4) * eval_genlaguerre(n, abs(m), q**2 / 2)
    return np.sum(wq * amp**2 * repulsion(soft)) / np.sum(wq * amp**2)


ladder = [mean_repulsion(m) for m in range(4)]
for m in range(4):
    assert abs(ladder[m] - gamma(m + 0.5) / gamma(m + 1) / sqrt(2)) < 1e-9
assert abs(ladder[1] / ladder[0] - 0.5) < 1e-9

# Same energies from one-electron orbitals: direct and exchange integrals
orb0 = np.exp(-q**2 / 2) / sqrt(pi)
orb1 = q * orb0
wave = q                        # the same nodes serve as wave numbers
dk = 7.0 * weights
bess0, bess1 = jv(0, np.outer(wave, q)), jv(1, np.outer(wave, q))
rho00 = 2 * pi * bess0 @ (wq * orb0**2)
rho11 = 2 * pi * bess0 @ (wq * orb1**2)
rho01 = 2 * pi * bess1 @ (wq * orb0 * orb1)
J00, J01, K01 = (np.sum(dk * f) for f in (rho00**2, rho00 * rho11, rho01**2))
assert abs(J00 - ladder[0]) < 1e-7
assert abs(J01 - K01 - ladder[1]) < 1e-7

# Height-averaged interaction against direct integration
soft_test, idx = 0.4, 60
direct = 2 * quad(lambda z: np.exp(-z**2 / (2 * soft_test**2))
                  / sqrt(q[idx]**2 + z**2), 0, 4)[0] / (soft_test * sqrt(2 * pi))
assert abs(direct - repulsion(soft_test)[idx]) < 1e-7

# ---------- diagonalization of the relative motion ----------
DEGREE = 12
basis_cache = {}


def radial_basis(m):
    if m not in basis_cache:
        arg = q / 4 - 1
        poly = cheb.chebvander(arg, DEGREE)
        slope = cheb.chebvander(arg, DEGREE - 1) @ cheb.chebder(np.eye(DEGREE + 1)) / 4
        env = (q**m * np.exp(-q**2 / 4))[:, None]
        f = env * poly
        df = env * slope + (m / q - q / 2)[:, None] * f
        overlap = f.T @ (wq[:, None] * f)
        free = df.T @ (wq[:, None] * df)
        free += f.T @ ((wq * (m**2 / q**2 + q**2 / 4))[:, None] * f)
        basis_cache[m] = (f, overlap, free)
    return basis_cache[m]


def full_energy(m, kappa, soft=0.0, size=DEGREE + 1):
    """Lowest relative energy / (hbar Omega), without the m*wc/2 term."""
    f, overlap, free = radial_basis(abs(m))
    ham = free + kappa * (f.T @ ((wq * repulsion(soft))[:, None] * f))
    return eigh(ham[:size, :size], overlap[:size, :size], eigvals_only=True)[0]


def first_energy(m, kappa, soft=0.0):
    return abs(m) + 1 + kappa * mean_repulsion(m, soft)


# Closed solutions exist at special couplings
assert abs(full_energy(0, 1.0) - 2) < 1e-6
assert abs(full_energy(1, sqrt(3)) - 3) < 1e-6
for m in (0, 1):
    assert abs(full_energy(m, 0.9) - full_energy(m, 0.9, size=10)) < 1e-5


def gap(ratio, coupling, solver, soft0=0.0, zeeman=0.0):
    """(E_triplet - E_singlet)/(hbar w0) at wc/w0 = ratio."""
    stretch = sqrt(1 + ratio**2 / 4)
    kappa, soft = coupling / sqrt(stretch), soft0 * sqrt(stretch)
    diff = solver(-1, kappa, soft) - solver(0, kappa, soft)
    return stretch * diff - ratio / 2 - zeeman * ratio


def crossing(coupling, solver, soft0=0.0, zeeman=0.0):
    return brentq(gap, 0, 200, args=(coupling, solver, soft0, zeeman), xtol=1e-10)


def cubic_root(lam):
    return brentq(lambda t: 8 * t**3 - lam**2 * (1 + t**2), 0, 5, xtol=1e-14)


to_coupling = 1 / sqrt(pi / 2)
for lam in (0.1, 0.7, 1.5, 1.95):
    t = cubic_root(lam)
    assert abs(crossing(lam * to_coupling, first_energy) - (1 / t - t)) < 1e-6
weak = crossing(0.01 * to_coupling, first_energy)
assert abs(weak / (2 * 0.01**(-2 / 3)) - 1) < 0.003

# Beyond lam = 2 first order fails at B = 0; diagonalization keeps the singlet
assert all(gap(r, 2.01 * to_coupling, first_energy) < 0 for r in np.linspace(0, 20, 41))
for lam in (2.01, 4.0):
    assert gap(0, lam * to_coupling, full_energy) > 0
deviation = []
for lam in (0.4, 0.2, 0.05):
    c = lam * to_coupling
    deviation.append(crossing(c, full_energy) / crossing(c, first_energy) - 1)
assert deviation[0] > deviation[1] > deviation[2] > 0 and deviation[2] < 0.01

# ---------- worked example: flat CdTe dot, rough typical parameters ----------
meV = 1e-3 * const.e
mass_ratio, eps_static, hw0, thickness = 0.10, 10.0, 30.0, 6e-9
g_size, eps_fast, band_gap, barrier = 1.6, 7.0, 1600.0, 500.0
w0 = hw0 * meV / const.hbar


def dot_scales(mass, eps):
    length = sqrt(const.hbar / (mass * const.m_e * w0))
    coul = const.e**2 / (4 * pi * const.epsilon_0 * eps * length)
    return length, coul / (hw0 * meV)


def crossing_field(solver, mass=mass_ratio, eps=eps_static, thick=0.0, g=0.0):
    length, coupling = dot_scales(mass, eps)
    rms_height = thick * sqrt(1 / 12 - 1 / (2 * pi**2))   # lowest box state
    ratio = crossing(coupling, solver, sqrt(2) * rms_height / length, g * mass / 2)
    return ratio * w0 * mass * const.m_e / const.e


l0, coupling = dot_scales(mass_ratio, eps_static)
lam = coupling * ladder[0]
t = cubic_root(lam)
ratio = 1 / t - t
stretch = (t + 1 / t) / 2
B_first = ratio * w0 * mass_ratio * const.m_e / const.e
assert abs(B_first - crossing_field(first_energy)) < 1e-5
kappa = coupling / sqrt(stretch)
hOmega = hw0 * stretch
V0, V1 = (hOmega * kappa * ladder[m] for m in (0, 1))
E_singlet = hOmega * first_energy(0, kappa)
E_triplet = hOmega * first_energy(-1, kappa) - hw0 * ratio / 2
assert abs(E_singlet - E_triplet) < 1e-6

# No other first-order level lies below the crossing pair
for n in range(4):
    for m in range(-5, 6):
        if (n, m) not in ((0, 0), (0, -1)):
            level = hOmega * (2 * n + abs(m) + 1 + kappa * mean_repulsion(m, n=n))
            assert level + m * hw0 * ratio / 2 > E_singlet + 1e-3

relax0, relax1 = (hOmega * (first_energy(m, kappa) - full_energy(m, kappa)) for m in (0, 1))
assert relax0 > relax1 > 0
B_full = crossing_field(full_energy)
assert B_full > B_first
tesla_to_ratio = const.e / (mass_ratio * const.m_e * w0)
r_full = B_full * tesla_to_ratio
s_full = sqrt(1 + r_full**2 / 4)
k_full = coupling / sqrt(s_full)
levels = [hw0 * (s_full * full_energy(m, k_full) - m * r_full / 2) for m in range(5)]
assert abs(levels[0] - levels[1]) < 1e-5 and min(levels[2:]) > levels[0]

print("INPUTS (rough typical CdTe values)")
print(f"effective mass / electron mass: {mass_ratio:.2f}; relative permittivity: {eps_static:.1f}")
print(f"confinement energy hbar*w0: {hw0:.1f} meV; thickness: {thickness*1e9:.1f} nm")
print("FIRST-ORDER REPULSION")
for m in range(4):
    print(f"V_{m}/V_0 from quadrature: {ladder[m]/ladder[0]:.6f}")
print(f"orbital integrals / V_0: J00 {J00/ladder[0]:.6f}, J01 {J01/ladder[0]:.6f}, K01 {K01/ladder[0]:.6f}")
print(f"length l at B=0: {l0*1e9:.3f} nm; V_0 at B=0: {lam*hw0:.3f} meV; lam: {lam:.4f}")
print("FIRST-ORDER CROSSING")
print(f"root t: {t:.5f}; Omega/w0: {stretch:.5f}; wc/w0: {ratio:.5f}")
print(f"crossing field: {B_first:.2f} T; hbar*wc: {ratio*hw0:.3f} meV")
print(f"hbar*Omega: {hOmega:.3f} meV; length l: {l0*1e9/sqrt(stretch):.3f} nm")
print(f"V_0: {V0:.3f} meV; V_1: {V1:.3f} meV; hbar*(Omega-wc/2): {t*hw0:.3f} meV")
print(f"relative energies: singlet {E_singlet:.3f} meV, triplet {E_triplet:.3f} meV")
print(f"weak-repulsion estimate of the field: {2*lam**(-2/3)/tesla_to_ratio:.2f} T")
print("FULL DIAGONALIZATION, SAME PLANAR MODEL")
print(f"relaxation at first-order crossing: m=0 {relax0:.3f} meV, m=-1 {relax1:.3f} meV")
print(f"crossing field: {B_full:.2f} T; hbar*wc: {r_full*hw0:.3f} meV; full/first: {B_full/B_first:.3f}")
for lam_show, dev in zip((0.4, 0.2, 0.05), deviation):
    print(f"lam = {lam_show:.2f}: full field exceeds first-order field by {100*dev:.2f} %")
print("E_triplet - E_singlet (first order, full)")
for B in (0.0, B_first / 2, B_first, B_full):
    g1, g2 = (hw0 * gap(B * tesla_to_ratio, coupling, s) for s in (first_energy, full_energy))
    print(f"B = {B:.2f} T: {g1:.3f} meV, {g2:.3f} meV")

# ---------- effects left out of the model ----------
vertical = (const.hbar * pi / thickness)**2 / (2 * mass_ratio * const.m_e) / meV
heavy = mass_ratio * (1 + 2 * (vertical + hw0) / band_gap)
cases = (("Zeeman", dict(g=g_size)), ("thickness", dict(thick=thickness)),
         ("fast screening", dict(eps=eps_fast)), ("heavier mass", dict(mass=heavy)))
print("NEGLECTED EFFECTS: crossing field with one effect added (first order, full)")
print(f"g-factor size {g_size:.1f}; fast permittivity {eps_fast:.1f}; gap {band_gap:.0f} meV (rough)")
print(f"vertical level: {vertical:.1f} meV; raised mass / electron mass: {heavy:.4f}")
shifted = {}
for name, change in cases:
    shifted[name] = [crossing_field(s, **change) for s in (first_energy, full_energy)]
    print(f"{name}: {shifted[name][0]:.2f} T, {shifted[name][1]:.2f} T")
for i, base in enumerate((B_first, B_full)):
    assert shifted["Zeeman"][i] < base and shifted["fast screening"][i] < base
    assert shifted["thickness"][i] > base
for eps in (eps_static, eps_fast):
    value = crossing_field(full_energy, mass=heavy, eps=eps, thick=thickness, g=g_size)
    print(f"full, Zeeman + thickness + mass, permittivity {eps:.1f}: {value:.2f} T")
step = 0.05
slope = hw0 * (gap((B_full + step) * tesla_to_ratio, coupling, full_energy)
               - gap((B_full - step) * tesla_to_ratio, coupling, full_energy)) / (2 * step)
kT_cold, kT_room = (const.k * T / meV for T in (4.2, 300.0))
print(f"thermal energy: {kT_cold:.3f} meV at 4.2 K, {kT_room:.2f} meV at 300 K")
print(f"gap slope at full crossing: {slope:.3f} meV/T; thermal width at 4.2 K: {kT_cold/abs(slope):.2f} T")
top = vertical + levels[0]
assert top < barrier
decay = const.hbar / sqrt(2 * mass_ratio * const.m_e * (barrier - top) * meV)
print(f"second-electron level above band edge: {top:.1f} meV; rough barrier: {barrier:.0f} meV")
print(f"upper estimate of decay length in barrier, from total energy: {decay*1e9:.2f} nm")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical CdTe values)
effective mass / electron mass: 0.10; relative permittivity: 10.0
confinement energy hbar*w0: 30.0 meV; thickness: 6.0 nm
FIRST-ORDER REPULSION
V_0/V_0 from quadrature: 1.000000
V_1/V_0 from quadrature: 0.500000
V_2/V_0 from quadrature: 0.375000
V_3/V_0 from quadrature: 0.312500
orbital integrals / V_0: J00 1.000000, J01 0.750000, K01 0.250000
length l at B=0: 5.040 nm; V_0 at B=0: 35.809 meV; lam: 1.1936
FIRST-ORDER CROSSING
root t: 0.62869; Omega/w0: 1.10965; wc/w0: 0.96191
crossing field: 24.93 T; hbar*wc: 28.857 meV
hbar*Omega: 33.289 meV; length l: 4.784 nm
V_0: 37.721 meV; V_1: 18.861 meV; hbar*(Omega-wc/2): 18.861 meV
relative energies: singlet 71.011 meV, triplet 71.011 meV
weak-repulsion estimate of the field: 46.06 T
FULL DIAGONALIZATION, SAME PLANAR MODEL
relaxation at first-order crossing: m=0 7.085 meV, m=-1 0.827 meV
crossing field: 43.26 T; hbar*wc: 50.081 meV; full/first: 1.735
lam = 0.40: full field exceeds first-order field by 9.10 %
lam = 0.20: full field exceeds first-order field by 3.29 %
lam = 0.05: full field exceeds first-order field by 0.49 %
E_triplet - E_singlet (first order, full)
B = 0.00 T: 12.095 meV, 18.259 meV
B = 12.46 T: 5.483 meV, 11.672 meV
B = 24.93 T: -0.000 meV, 6.258 meV
B = 43.26 T: -6.398 meV, -0.000 meV
NEGLECTED EFFECTS: crossing field with one effect added (first order, full)
g-factor size 1.6; fast permittivity 7.0; gap 1600 meV (rough)
vertical level: 104.5 meV; raised mass / electron mass: 0.1168
Zeeman: 20.36 T, 33.52 T
thickness: 43.22 T, 54.56 T
fast screening: 7.99 T, 33.28 T
heavier mass: 24.84 T, 47.75 T
full, Zeeman + thickness + mass, permittivity 10.0: 42.98 T
full, Zeeman + thickness + mass, permittivity 7.0: 34.13 T
thermal energy: 0.362 meV at 4.2 K, 25.85 meV at 300 K
gap slope at full crossing: -0.297 meV/T; thermal width at 4.2 K: 1.22 T
second-electron level above band edge: 177.2 meV; rough barrier: 500 meV
upper estimate of decay length in barrier, from total energy: 1.09 nm
finished without a failed check
```
